**Facet arrival at a mask base: formula against simulated erosion**

A facet with its normal at angle \(\theta\) from the vertical and normal speed \(v_f\) reaches the base of a mask of height \(h\) at \(t_b=h\cos\theta/v_f\), provided \(v_f>v_0\cos\theta\), where \(v_0\) is the speed of the flat top. Each base edge then retreats at \(v_f/\sin\theta\). The program erodes the mask column by column from a removal rate that depends on local slope, and asserts that the facet angle, normal speed, upper edge, arrival time and later loss agree with the formulas. It repeats the arrival test for a narrow line, a rounded corner and a smooth yield, and compares the smooth-yield profile with an envelope of moving planes. Polygon clipping tests the loss at both edges, a sloping sidewall, the case of a facet too slow to grow, and the required mask height. For the example the output shows an onset at 17.80 min and a linewidth loss of 163.4 nm after 22 min. It also lists the sizes of several neglected effects; of those expressed as a shift of the onset, a 3° wall slope is the largest.

## Numerical verification

```python
# RESULT UNDER TEST
# A mask of height h has a vertical, non-eroding sidewall. A planar facet,
# its normal at angle theta from the vertical, starts at the upper corner and
# recedes along its normal at speed v_f; the flat top recedes at v0.
# If v_f > v0*cos(theta), the facet reaches the mask base at
#       t_b = h*cos(theta)/v_f,
# and each base edge then retreats by v_f*(t - t_b)/sin(theta).
# For vertical ions of flux J removing a volume Omega(theta) each,
#       v_f = J*Omega(theta)*cos(theta),  hence  t_b = h/(J*Omega(theta)).
# Lengths are in nm and times in min. "slope" means downhill slope, tan(angle).
import numpy as np
from scipy.constants import e as electron_charge
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# ---------------- inputs of the worked example ----------------
current_density = 0.5        # mA/cm2
volume_normal = 0.010        # nm3 removed per ion at normal incidence
yield_ratio = 1.8            # Omega(theta)/Omega(0)
theta_deg = 60.0
height = 600.0
width = 1000.0
etch_time = 22.0
wall_tilt_deg = 3.0
corner_radius = 30.0
spread_deg = 4.0             # rms in-plane ion angle
chemical_rate = 0.3          # nm/min, lateral etching of the sidewall
spacing = 1000.0             # gap to the neighbouring line

# ---------------- derived formulas ----------------
theta = np.radians(theta_deg)
sin_t, cos_t, tan_t = np.sin(theta), np.cos(theta), np.tan(theta)
flux = current_density * 1e-3 / electron_charge * 1e-14 * 60  # 1/(nm2 min)
v_top = flux * volume_normal
v_facet = flux * volume_normal * yield_ratio * cos_t
v_down = v_facet / cos_t
t_base = height * cos_t / v_facet
t_flat = height / v_top
edge_loss = v_facet * (etch_time - t_base) / sin_t
height_needed = v_down * etch_time
assert v_facet > v_top * cos_t and t_base < etch_time < t_flat


# ---------------- column-by-column erosion ----------------
def peaked_rate(slope):
    """Column removal rate with a sharp maximum at the facet slope."""
    rising = v_top + (v_down - v_top) * (slope / tan_t) ** 3
    falling = v_down * (tan_t / np.maximum(slope, tan_t)) ** 2
    return np.where(slope < tan_t, rising, falling)


# Smooth yield: (1/cos)^power * exp(-damping*(1/cos - 1)), maximum at theta
power = np.log(yield_ratio) / (-np.log(cos_t) - 1 + cos_t)
damping = power * cos_t


def smooth_yield(inverse_cos):
    return np.exp(power * np.log(inverse_cos) - damping * (inverse_cos - 1))


def smooth_rate(slope):
    return v_top * smooth_yield(np.sqrt(1 + slope ** 2))


def erode(rate, x, start, stops):
    """Godunov scheme for dy/dt = -rate(slope), rate single-peaked at tan_t.
    The left end is a symmetry line, the right end a vertical wall."""
    dx = x[1] - x[0]
    table = np.linspace(0, 30, 30001)
    fastest = np.max(np.abs(np.gradient(rate(table), table)))
    y, clock, arrival, profiles = start.copy(), 0.0, None, []
    for stop in stops:
        steps = int(np.ceil((stop - clock) * fastest / (0.45 * dx)))
        dt = (stop - clock) / steps
        for k in range(steps):
            slope = (y[:-1] - y[1:]) / dx
            left = np.concatenate(([0.0], slope))
            right = np.concatenate((slope, [1e6]))
            convex = rate(np.minimum(np.maximum(tan_t, left), right))
            concave = np.minimum(rate(left), rate(right))
            new = y - dt * np.where(left <= right, convex, concave)
            if arrival is None and new[-1] <= 0:
                arrival = clock + dt * (k + y[-1] / (y[-1] - new[-1]))
            y = new
        clock = stop
        profiles.append(y.copy())
    return profiles, arrival


def base_retreat(x, y):
    return -np.interp(0.0, y[::-1], x[::-1])


x = np.linspace(-400, 0, 1001)
sharp = np.full_like(x, height)
(early, later, final), arrival_sharp = erode(
    peaked_rate, x, sharp, [10.0, 15.0, etch_time])
part = (x > -60) & (x < -10)
fit_early = np.polyfit(x[part], early[part], 1)
fit_later = np.polyfit(x[part], later[part], 1)
angle_seen = np.arctan(-fit_early[0])
speed_seen = (fit_early[1] - fit_later[1]) / 5.0 * np.cos(angle_seen)
assert abs(np.degrees(angle_seen) - theta_deg) < 0.2
assert np.max(np.abs(np.polyval(fit_early, x[part]) - early[part])) < 0.2
assert abs(speed_seen / v_facet - 1) < 0.005
assert abs(arrival_sharp - t_base) < 0.02
assert abs(base_retreat(x, final) - edge_loss) < 0.5
# Fitted facet line meets the flat top at x = -upper_retreat_seen
upper_retreat_seen = (fit_early[1] - early[0]) / fit_early[0]
upper_retreat = (v_facet - v_top * cos_t) * 10.0 / sin_t
assert abs(upper_retreat_seen - upper_retreat) < 0.5

# Narrow line: the two facets meet before they reach the base
narrow = 200.0
t_meet = narrow / 2 * sin_t / (v_facet - v_top * cos_t)
assert t_meet < t_base
x_narrow = np.linspace(-narrow / 2, 0, 251)
(narrow_profile,), arrival_narrow = erode(
    peaked_rate, x_narrow, np.full_like(x_narrow, height), [t_base + 0.5])
assert narrow_profile[0] < height - v_top * (t_base + 0.5) - 10
assert abs(arrival_narrow - t_base) < 0.02

# Rounded corner: the facet plane starts tangent to the arc
advance_round = corner_radius * (sin_t + cos_t - 1) / v_facet
inside = np.maximum(x + corner_radius, 0)
rounded = height - corner_radius + np.sqrt(
    np.maximum(corner_radius ** 2 - inside ** 2, 0))
_, arrival_round = erode(peaked_rate, x, rounded, [etch_time])
assert abs(arrival_round - (t_base - advance_round)) < 0.04

# Smooth yield: same arrival, curved facet, larger loss afterwards
(smooth_profile,), arrival_smooth = erode(smooth_rate, x, sharp, [etch_time])
slopes = np.linspace(0, tan_t, 2001)
envelope = np.min(height - np.outer(x, -slopes)
                  - etch_time * smooth_rate(slopes), axis=1) \
    if False else np.min(height - np.outer(x, slopes)
                         - etch_time * smooth_rate(slopes), axis=1)
planar = np.minimum(height - v_top * etch_time,
                    height - v_down * etch_time - x * tan_t)
assert abs(arrival_smooth - t_base) < 0.02
assert np.max(np.abs(smooth_profile - envelope)) < 2.0
assert np.max(np.abs(planar - envelope)) > 10.0
best = minimize_scalar(
    lambda s: -(etch_time * smooth_rate(s) - height) / s,
    bounds=(0.3, tan_t), method="bounded")
edge_loss_smooth = -best.fun
assert abs(base_retreat(x, smooth_profile) - edge_loss_smooth) < 0.5
assert edge_loss_smooth > edge_loss + 1.0
top_slope = minimize_scalar(lambda s: -(smooth_rate(s) - v_top) / s,
                            bounds=(0.1, tan_t), method="bounded").x


# ---------------- polygon clipping of the whole line ----------------
def clip(polygon, normal, offset):
    """Keep the part of a convex polygon where normal.point <= offset."""
    kept = []
    for i, p in enumerate(polygon):
        q = polygon[(i + 1) % len(polygon)]
        a, b = np.dot(normal, p) - offset, np.dot(normal, q) - offset
        if a <= 0:
            kept.append(p)
        if a * b < 0:
            kept.append(p + (q - p) * a / (a - b))
    return kept


def base_width(t, tall=height, tilt=0.0, facet_speed=v_facet):
    half, flare = width / 2, tall * np.tan(tilt)
    shape = [np.array(p) for p in ((-half - flare, 0.0), (half + flare, 0.0),
                                   (half, tall), (-half, tall))]
    shape = clip(shape, np.array([0.0, 1.0]), tall - v_top * t)
    for side in (1, -1):
        shape = clip(shape, np.array([side * sin_t, cos_t]),
                     half * sin_t + tall * cos_t - facet_speed * t)
    xs = [p[0] for p in shape if abs(p[1]) < 1e-9]
    return max(xs) - min(xs)


def onset(tilt):
    low, high = 0.0, 0.99 * t_flat
    full = base_width(0.0, tilt=tilt)
    for _ in range(60):
        middle = (low + high) / 2
        if base_width(middle, tilt=tilt) < full - 1e-7:
            high = middle
        else:
            low = middle
    return high


tilt = np.radians(wall_tilt_deg)
t_tilted = t_base * (1 - np.tan(tilt) * tan_t)
assert abs(onset(0.0) - t_base) < 1e-5
assert abs(onset(tilt) - t_tilted) < 1e-5
assert abs(width - base_width(etch_time) - 2 * edge_loss) < 1e-6
slow = 0.8 * v_top * cos_t          # too slow to form a growing facet
assert abs(base_width(0.99 * t_flat, facet_speed=slow) - width) < 1e-6
assert abs(base_width(0.999 * etch_time, tall=height_needed) - width) < 1e-6
assert base_width(1.001 * etch_time, tall=height_needed) < width - 0.01

# ---------------- sizes of other neglected effects ----------------
spread = np.radians(spread_deg)


def weight(d):
    return np.exp(-d * d / (2 * spread ** 2)) / (spread * np.sqrt(2 * np.pi))


facet_mean = quad(lambda d: weight(d) * np.cos(theta - d)
                  * smooth_yield(1 / np.cos(theta - d)),
                  -5 * spread, 5 * spread)[0]
t_spread = height * cos_t / (v_top * facet_mean)
wall_mean = quad(lambda d: weight(d) * np.sin(d)
                 * smooth_yield(1 / np.sin(d)), 1e-4, 6 * spread)[0]
wall_loss_ions = v_top * wall_mean * t_base
wall_loss_chemical = chemical_rate * t_base


def facet_ends(t):
    """Ends of the neighbour's facet, seen from the base of this sidewall."""
    back = (v_facet - v_top * cos_t) * t / sin_t
    return (spacing, height - v_down * t), (spacing + back, height - v_top * t)


def view_factor(t):
    (x1, y1), (x2, y2) = facet_ends(t)
    return 0.5 * (y2 / np.hypot(x2, y2) - y1 / np.hypot(x1, y1))


def view_from_definition(t):
    (x1, y1), (x2, y2) = facet_ends(t)
    length = np.hypot(x2 - x1, y2 - y1)

    def kernel(u):
        px, py = x1 + u * (x2 - x1), y1 + u * (y2 - y1)
        return px * (px * sin_t - py * cos_t) / (2 * np.hypot(px, py) ** 3)
    return length * quad(kernel, 0, 1)[0]


assert abs(view_factor(12.0) / view_from_definition(12.0) - 1) < 1e-6
redeposit = quad(lambda t: v_facet * view_factor(t), 0, t_base)[0]

# ---------------- printed numbers ----------------
print("INPUTS")
print(f"ion current density        {current_density:.2f} mA/cm2")
print(f"volume per ion, normal     {volume_normal:.3f} nm3")
print(f"yield ratio facet/top      {yield_ratio:.2f}")
print(f"facet angle theta          {theta_deg:.1f} deg")
print(f"mask height                {height:.0f} nm")
print(f"line width                 {width:.0f} nm")
print(f"etch time                  {etch_time:.1f} min")
print("RESULTS")
print(f"ion flux                   {flux:.1f} per nm2 per min")
print(f"top speed v0               {v_top:.2f} nm/min")
print(f"facet normal speed v_f     {v_facet:.2f} nm/min")
print(f"growth threshold v0 cos    {v_top * cos_t:.2f} nm/min")
print(f"lower-edge descent speed   {v_down:.2f} nm/min")
print(f"onset time t_b             {t_base:.2f} min")
print(f"onset time t_b             {t_base * 60:.0f} s")
print(f"flat top reaches base      {t_flat:.2f} min")
print(f"top height left at t_b     {height - v_top * t_base:.1f} nm")
print(f"upper-edge retreat at t_b  "
      f"{(v_facet - v_top * cos_t) * t_base / sin_t:.1f} nm")
print(f"base-edge retreat speed    {v_facet / sin_t:.2f} nm/min")
print(f"loss per edge at etch end  {edge_loss:.1f} nm")
print(f"linewidth loss at etch end {2 * edge_loss:.1f} nm")
print(f"base width at etch end     {width - 2 * edge_loss:.1f} nm")
print(f"mask height needed         {height_needed:.0f} nm")
print("EROSION CALCULATION, PEAKED YIELD")
print(f"facet angle found          {np.degrees(angle_seen):.2f} deg")
print(f"normal speed found         {speed_seen:.2f} nm/min")
print(f"arrival time found         {arrival_sharp:.2f} min")
print(f"loss per edge found        {base_retreat(x, final):.1f} nm")
print(f"narrow line width          {narrow:.0f} nm")
print(f"its facets meet at         {t_meet:.2f} min")
print(f"its arrival time found     {arrival_narrow:.2f} min")
print("NEGLECTED EFFECTS")
print(f"smooth yield: arrival      {arrival_smooth:.2f} min")
print(f"smooth yield: top angle    {np.degrees(np.arctan(top_slope)):.1f} deg")
print(f"smooth yield: edge loss    {edge_loss_smooth:.1f} nm")
print(f"wall tilt                  {wall_tilt_deg:.1f} deg")
print(f"onset with tilted wall     {t_tilted:.2f} min")
print(f"corner radius              {corner_radius:.0f} nm")
print(f"onset with round corner    {t_base - advance_round:.2f} min")
print(f"ion angular spread, rms    {spread_deg:.1f} deg")
print(f"onset with angular spread  {t_spread:.2f} min")
print(f"wall loss by ions to t_b   {wall_loss_ions:.1e} nm")
print(f"chemical wall rate         {chemical_rate:.2f} nm/min")
print(f"chemical wall loss to t_b  {wall_loss_chemical:.1f} nm")
print(f"gap to neighbouring line   {spacing:.0f} nm")
print(f"redeposit at base to t_b   {redeposit:.1f} nm")
print("no test failed")
```

Printed output:

```
INPUTS
ion current density        0.50 mA/cm2
volume per ion, normal     0.010 nm3
yield ratio facet/top      1.80
facet angle theta          60.0 deg
mask height                600 nm
line width                 1000 nm
etch time                  22.0 min
RESULTS
ion flux                   1872.5 per nm2 per min
top speed v0               18.72 nm/min
facet normal speed v_f     16.85 nm/min
growth threshold v0 cos    9.36 nm/min
lower-edge descent speed   33.70 nm/min
onset time t_b             17.80 min
onset time t_b             1068 s
flat top reaches base      32.04 min
top height left at t_b     266.7 nm
upper-edge retreat at t_b  154.0 nm
base-edge retreat speed    19.46 nm/min
loss per edge at etch end  81.7 nm
linewidth loss at etch end 163.4 nm
base width at etch end     836.6 nm
mask height needed         741 nm
EROSION CALCULATION, PEAKED YIELD
facet angle found          60.00 deg
normal speed found         16.85 nm/min
arrival time found         17.80 min
loss per edge found        81.7 nm
narrow line width          200 nm
its facets meet at         11.56 min
its arrival time found     17.80 min
NEGLECTED EFFECTS
smooth yield: arrival      17.80 min
smooth yield: top angle    50.1 deg
smooth yield: edge loss    86.7 nm
wall tilt                  3.0 deg
onset with tilted wall     16.19 min
corner radius              30 nm
onset with round corner    17.15 min
ion angular spread, rms    4.0 deg
onset with angular spread  18.24 min
wall loss by ions to t_b   2.1e-01 nm
chemical wall rate         0.30 nm/min
chemical wall loss to t_b  5.3 nm
gap to neighbouring line   1000 nm
redeposit at base to t_b   14.3 nm
no test failed
```
